# Bethe's Stopping Logarithm for Hydrogen and Bloch's Correction: test program

```python
# Result under test: electronic stopping of a heavy bare charge z*e by atomic H,
#   S = 4 pi z^2 e'^4/(m v^2) * L,   e'^2 = e^2/(4 pi eps0),
#   L = ln(2 m v^2/I) + psi(1) - Re psi(1 + i eta),  eta = z e'^2/(hbar v),
# with ln I = sum f_n ln(E_n - E_0). eta -> 0: Bethe; eta >> 1: Bohr.
# Inside the tests: atomic units unless a comment says otherwise.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.special import (digamma, loggamma, zeta, k0, k1, roots_laguerre,
                           eval_genlaguerre, eval_legendre,
                           spherical_jn, spherical_yn)

GAMMA = np.euler_gamma


def bloch(eta):
    return float(digamma(1.0) - digamma(1 + 1j * eta).real)


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def panels(edges, n):
    parts = [gauss(a, b, n) for a, b in zip(edges[:-1], edges[1:]) if b > a]
    return (np.concatenate([p[0] for p in parts]),
            np.concatenate([p[1] for p in parts]))


# ---- Generalized oscillator strengths of H(1s); energies in rydberg ----
def gos_continuum(k, q):
    """Strength per rydberg at transition energy 1 + k^2."""
    en = 1 + k**2
    top = 128 * en * (q**2 + en / 3) * np.exp(
        -(2 / k) * np.arctan2(2 * k, q**2 - k**2 + 1))
    return top / (((q + k)**2 + 1)**3 * ((q - k)**2 + 1)**3
                  * (-np.expm1(-2 * np.pi / k)))


def gos_discrete(n, q):
    en = 1 - 1 / n**2
    return np.exp(np.log(256 * en * (q**2 + en / 3) / n**3)
                  + (n - 3) * np.log((1 - 1 / n)**2 + q**2)
                  - (n + 3) * np.log((1 + 1 / n)**2 + q**2))


N_TOP = 80
levels = np.arange(2, N_TOP + 1).astype(float)
level_weight = np.ones_like(levels)
level_weight[-1] += N_TOP**3 * zeta(3, N_TOP + 1)   # n^-3 tail of the series


def gos_moment(q, func):
    k, w = panels([0, 1, q + 3, q + 20, q + 200], 120)
    disc = np.sum(level_weight * gos_discrete(levels, q)
                  * func(1 - 1 / levels**2))
    return disc + np.sum(w * 2 * k * gos_continuum(k, q) * func(1 + k**2))


sum_rule_error = 0.0
for q in (0.3, 1.0, 4.0):
    energy_sum = gos_moment(q, lambda en: np.ones_like(en))
    closure = gos_moment(q, lambda en: q**2 / en)
    sum_rule_error = max(sum_rule_error, abs(energy_sum - 1))
    assert abs(energy_sum - 1) < 1e-4
    assert abs(closure - (1 - (1 + q**2 / 4)**-4)) < 1e-4

# ---- Mean excitation energy from diagonalization of the p states ----
x, w = roots_laguerre(70)
r, dr = x / 2, w / 2                      # the factor exp(-2r) is in the weight
n_basis = 30
u, du = [], []
for j in range(n_basis):
    lag = eval_genlaguerre(j, 4, x)
    dlag = -eval_genlaguerre(j - 1, 5, x) if j > 0 else 0 * x
    norm = math.sqrt(np.sum(dr * (r**2 * lag)**2))
    u.append(r**2 * lag / norm)
    du.append((2 * r * lag - r**2 * lag + 2 * r**2 * dlag) / norm)
u, du = np.array(u), np.array(du)
overlap = (u * dr) @ u.T
hamilton = 0.5 * (du * dr) @ du.T + (u * dr * (1 / r**2 - 1 / r)) @ u.T
e_p, vec = eigh(hamilton, overlap)
omega = e_p + 0.5                         # transition energies, hartree
radial = vec.T @ (u @ (dr * 2 * r**2))
f_dip = 2 * omega * radial**2 / 3
assert abs(f_dip.sum() - 1) < 1e-6
ln_I = float(np.sum(f_dip * np.log(omega)))       # I in hartree
ln_I_gos = gos_moment(1e-4, np.log) - math.log(2)
assert abs(ln_I - ln_I_gos) < 2e-4


# ---- Full first-Born stopping number against Bethe's logarithm ----
def born_number(v):
    k, wk = panels([0, 1, 4, max(4, v), max(4, v, 2 * v - 5),
                    2 * v + 5, 2 * v + 60], 60)
    t, wt = gauss(0, 1, 300)
    q_low = (1 + k**2) / (2 * v)
    span = np.log((np.maximum(k, q_low) + 60) / q_low)
    q = q_low[:, None] * np.exp(span[:, None] * t)
    cont = np.sum(wk * 2 * k * span * (gos_continuum(k[:, None], q) @ wt))
    q_low = (1 - 1 / levels**2) / (2 * v)
    span = np.log(200 / q_low)
    q = q_low[:, None] * np.exp(span[:, None] * t)
    disc = np.sum(level_weight * span * (gos_discrete(levels[:, None], q) @ wt))
    return float(cont + disc)


def bethe(v):
    return math.log(2 * v**2) - ln_I


speeds = (5.0, 10.0, 20.0)
born = [born_number(v) for v in speeds]
gap = [b - bethe(v) for b, v in zip(born, speeds)]
scaled_gap = [g * v**2 for g, v in zip(gap, speeds)]
assert abs(gap[2]) < abs(gap[1]) < abs(gap[0]) and abs(gap[2]) < 0.01
assert abs(scaled_gap[2] / scaled_gap[1] - 1) < 0.15    # correction ~ 1/v^2

# ---- Distant collisions: Fourier components and impact-parameter integral ----
wb = 0.7
perp = 2 * quad(lambda t: (1 + t * t)**-1.5, 0, np.inf, weight='cos', wvar=wb)[0]
para = 2 * quad(lambda t: t * (1 + t * t)**-1.5, 0, np.inf,
                weight='sin', wvar=wb)[0]
assert abs(perp - 2 * wb * k1(wb)) < 1e-6
assert abs(para - 2 * wb * k0(wb)) < 1e-6
far = quad(lambda s: s * (k0(s)**2 + k1(s)**2), 0.01, 40, limit=300)[0]
assert abs(far - 0.01 * k0(0.01) * k1(0.01)) < 1e-6
assert abs(far - (math.log(2 / 0.01) - GAMMA)) < 2e-3

# ---- Transport cross section from phase shifts, against angular quadrature ----
phase = np.array([0.9, -0.4, 0.7, 0.25, -0.1, 0.0])
mu, wmu = gauss(-1, 1, 40)
amp = sum((2 * l + 1) * (np.exp(2j * d) - 1) * eval_legendre(l, mu)
          for l, d in enumerate(phase)) / 2j
direct = 2 * np.pi * np.sum(wmu * (1 - mu) * abs(amp)**2)
partial = 4 * np.pi * np.sum(np.arange(1, 6) * np.sin(np.diff(phase))**2)
assert abs(direct - partial) < 1e-10

# ---- Coulomb phases, explicit sum, limits ----
for eta in (0.3, 3.0):
    n = np.arange(1, 12)
    step = loggamma(n + 1 + 1j * eta).imag - loggamma(n + 1j * eta).imag
    assert np.allclose(np.sin(step)**2, eta**2 / (n**2 + eta**2), atol=1e-12)
    n = np.arange(1, 200001).astype(float)
    assert abs(np.sum(n / (n**2 + eta**2) - 1 / n) - bloch(eta)) < 1e-8
assert abs(bloch(0.02) / (-zeta(3, 1) * 0.02**2) - 1) < 1e-3
assert abs(bloch(10.0) + GAMMA + math.log(10) + 1 / 1200) < 1e-5


# ---- Bloch's term from numerical phases of a screened Coulomb field ----
def screened_numbers(strengths, ka, h=0.04):
    """Stopping numbers for potentials (2 eta/x) exp(-x/ka), x = k r."""
    l = np.arange(0, 6 * ka + 1)
    cent = (l * (l + 1)).astype(float)
    c = 2 * np.array(strengths)[:, None]

    def t_of(xx):
        return -(h * h / 12) * (1 - cent / xx**2
                                - c * (math.exp(-xx / ka) / xx))
    n_end = int(10 * ka / h)
    inverse = np.zeros((len(strengths), len(l)))
    for i in range(1, n_end + 1):
        tt = t_of(i * h)
        # deep inside the centrifugal barrier the wave is set to zero
        safe = np.where(tt < 0.25, tt, 0.25)
        ratio = (2 + 10 * safe) / (1 - safe) - inverse
        inverse = np.where(tt < 0.25, 1 / ratio, 0.0)
    x1, x2 = n_end * h, (n_end + 1) * h
    rho = ratio * (1 - t_of(x1)) / (1 - t_of(x2))
    j1, j2 = x1 * spherical_jn(l, x1), x2 * spherical_jn(l, x2)
    y1, y2 = x1 * spherical_yn(l, x1), x2 * spherical_yn(l, x2)
    delta = np.arctan((j2 - rho * j1) / (y2 - rho * y1))
    terms = (l[:-1] + 1) * np.sin(np.diff(delta, axis=1))**2
    return terms.sum(axis=1) / np.array(strengths)**2


etas, ka = (0.5, 1.0, 2.0), 80
numbers = screened_numbers([s * e for e in etas for s in (1, -1)], ka)
numbers = numbers.reshape(3, 2).mean(axis=1)      # removes terms odd in charge
y = 4 * ka**2
born_screened = 0.5 * (math.log(1 + y) - y / (1 + y))
screened_corr = numbers - born_screened
for eta, value in zip(etas, screened_corr):
    # tolerance: remaining even terms of order (eta/ka)^2 times logarithms
    assert abs(value - bloch(eta)) < 0.03


# ---- Joining close and distant parts at impact parameter b0 ----
def joined(v, eta, b0):
    n_max = int(round(v * b0))
    n = np.arange(1, n_max + 1).astype(float)
    term = n / (n**2 + eta**2)
    xi = omega * b0 / v
    return float(term.sum() - 0.5 * term[-1] + np.sum(f_dip * xi * k0(xi) * k1(xi)))


formal_v = 1000.0           # formal high speed, to make the overlap region wide
join_errors = [joined(formal_v, 3.0, b0) - bethe(formal_v) - bloch(3.0)
               for b0 in (5.0, 10.0, 20.0)]
assert max(abs(e) for e in join_errors) < 2e-3

# ---- Bohr's formula from classical trajectories ----
# Units m = v = z e'^2 = 1; harmonically bound electron of frequency w0.
w0 = 1e-3
t_end = 1e4


def energy_transfer(b, sign):
    """sign = +1: attraction between projectile and electron."""
    def rhs(t, s):
        dx, dy = t - s[0], b - s[1]
        d3 = (dx * dx + dy * dy)**1.5
        return [s[2], s[3], -w0**2 * s[0] + sign * dx / d3,
                -w0**2 * s[1] + sign * dy / d3]
    scale = sign / ((t_end**2 + b**2)**1.5 * w0**2)
    sol = solve_ivp(rhs, (-t_end, t_end), [-t_end * scale, b * scale, 0, 0],
                    method='DOP853', rtol=1e-8, atol=1e-9)
    px, py, vx, vy = sol.y[:, -1]
    px, py = px - t_end * scale, py - b * scale   # remove static polarization
    return 0.5 * (vx**2 + vy**2 + w0**2 * (px**2 + py**2))


b_min = 0.05
lb, wlb = gauss(math.log(b_min), math.log(6000.0), 28)
classical = []
for sign in (1, -1):
    total = sum(wi * 0.5 * math.exp(2 * li) * energy_transfer(math.exp(li), sign)
                for li, wi in zip(lb, wlb))
    classical.append(total + 0.5 * math.log(1 + b_min**2))
bohr_test = math.log(2 * math.exp(-GAMMA) / w0)
classical_mean = sum(classical) / 2
assert abs(classical_mean - bohr_test) < 0.02
assert classical[0] > classical[1]

# ---- Worked example in SI units ----
e2 = const.e**2 / (4 * np.pi * const.epsilon_0)
v0 = e2 / const.hbar
a0 = const.hbar**2 / (const.m_e * e2)
hartree = e2 / a0
I_joule = math.exp(ln_I) * hartree
v = 20 * v0
k_si = const.m_e * v / const.hbar
L_bethe = math.log(2 * const.m_e * v**2 / I_joule)
assert abs(L_bethe - bethe(20.0)) < 1e-9

print(f"ln(I/rydberg) = {ln_I + math.log(2):.5f}")
print(f"I of H = {I_joule / const.e:.3f} eV")
print(f"largest error of sum f_n(q) = 1: {sum_rule_error:.1e}")
for vv, b, g, s in zip(speeds, born, gap, scaled_gap):
    print(f"v/v0={vv:.0f}: Born L={b:.5f}, Bethe L={bethe(vv):.5f}, "
          f"gap={g:.5f}, gap*(v/v0)^2={s:.3f}")
print(f"screened field, k*a = {ka}:")
for eta, value in zip(etas, screened_corr):
    print(f"eta={eta}: numerical correction={value:.4f}, Bloch={bloch(eta):.4f}")
print("join errors at v/v0=1000, eta=3, b0/a0=5,10,20: "
      + ", ".join(f"{e:.1e}" for e in join_errors))
print(f"classical m v^3/(z e'^2 omega) = {1 / w0:.0f}")
print(f"classical L, attraction = {classical[0]:.4f}")
print(f"classical L, repulsion = {classical[1]:.4f}")
print(f"classical L, mean = {classical_mean:.4f}; Bohr L = {bohr_test:.4f}")
print(f"Bohr constant 2 exp(-gamma) = {2 * math.exp(-GAMMA):.4f}")
print("Example: v/v0 = 20")
print(f"v = {v:.4e} m/s; v/c = {v / const.c:.4f}")
print(f"2 m v^2 = {2 * const.m_e * v**2 / const.e:.1f} eV")
print(f"a0 = {a0:.4e} m; 1/k = {1 / k_si:.4e} m")
print(f"hbar v/I = {const.hbar * v / I_joule:.4e} m")
print(f"Bethe L = {L_bethe:.4f}")
for z in (1, 10, 60):
    eta = z * e2 / (const.hbar * v)
    L = L_bethe + bloch(eta)
    L_bohr = math.log(2 * math.exp(-GAMMA) * const.m_e * v**3 * const.hbar
                      / (z * e2 * I_joule))
    pref = 4 * np.pi * z**2 * e2**2 / (const.m_e * v**2)
    print(f"z={z}: eta={eta:.3f}, z(v0/v)^2={z / 400:.4f}, "
          f"eta/k={eta / k_si:.3e} m")
    print(f"  Bloch term={bloch(eta):.5f}, L={L:.4f}, Bohr L={L_bohr:.4f}")
    print(f"  prefactor={pref:.4e} J m^2, S={pref * L:.4e} J m^2 "
          f"= {pref * L / const.e:.4e} eV m^2")
    print(f"  S with Bethe L={pref * L_bethe:.4e} J m^2")
    if z == 60:
        assert abs(L - L_bohr) < 0.02
print("ALL CHECKS PASSED")
```

Running it gives:

```
ln(I/rydberg) = 0.09698
I of H = 14.991 eV
largest error of sum f_n(q) = 1: 2.1e-08
v/v0=5: Born L=4.46401, Bethe L=4.50819, gap=-0.04418, gap*(v/v0)^2=-1.105
v/v0=10: Born L=5.88412, Bethe L=5.89448, gap=-0.01036, gap*(v/v0)^2=-1.036
v/v0=20: Born L=7.27825, Bethe L=7.28078, gap=-0.00252, gap*(v/v0)^2=-1.010
screened field, k*a = 80:
eta=0.5: numerical correction=-0.2478, Bloch=-0.2483
eta=1.0: numerical correction=-0.6684, Bloch=-0.6719
eta=2.0: numerical correction=-1.2795, Bloch=-1.2918
join errors at v/v0=1000, eta=3, b0/a0=5,10,20: -2.5e-04, -7.1e-04, -1.9e-03
classical m v^3/(z e'^2 omega) = 1000
classical L, attraction = 7.0526
classical L, repulsion = 6.9981
classical L, mean = 7.0254; Bohr L = 7.0237
Bohr constant 2 exp(-gamma) = 1.1229
Example: v/v0 = 20
v = 4.3754e+07 m/s; v/c = 0.1459
2 m v^2 = 21769.1 eV
a0 = 5.2918e-11 m; 1/k = 2.6459e-12 m
hbar v/I = 1.9211e-09 m
Bethe L = 7.2808
z=1: eta=0.050, z(v0/v)^2=0.0025, eta/k=1.323e-13 m
  Bloch term=-0.00300, L=7.2778, Bohr L=9.6993
  prefactor=3.8354e-40 J m^2, S=2.7913e-39 J m^2 = 1.7422e-20 eV m^2
  S with Bethe L=2.7925e-39 J m^2
z=10: eta=0.500, z(v0/v)^2=0.0250, eta/k=1.323e-12 m
  Bloch term=-0.24833, L=7.0324, Bohr L=7.3967
  prefactor=3.8354e-38 J m^2, S=2.6972e-37 J m^2 = 1.6835e-18 eV m^2
  S with Bethe L=2.7925e-37 J m^2
z=60: eta=3.000, z(v0/v)^2=0.1500, eta/k=7.938e-12 m
  Bloch term=-1.68520, L=5.5956, Bohr L=5.6049
  prefactor=1.3808e-36 J m^2, S=7.7261e-36 J m^2 = 4.8223e-17 eV m^2
  S with Bethe L=1.0053e-35 J m^2
ALL CHECKS PASSED
```
